**Energy of a straight screw dislocation: tests and a GaN example**

The program tests E/L = G b² ln(R/r0)/(4π), the elastic energy per length of a screw dislocation on the axis of an isotropic tube held against twist. G is the shear modulus, b the Burgers vector length, and r0 and R the inner and outer radii; the core inside r0 is excluded. It asserts that the formula agrees with an integral over finite-difference strains and with the work of slipping a cut, both 0.165477 G b² for R = 8 r0. A relaxed lattice of atomic rows, given only the slip jump, gains 0.69334 in units of G b²/(4π) when its side is doubled, against ln 2 = 0.69315. Further assertions cover the energy released by twist, the single antiplane modulus of a crystal with a sixfold axis, and the relaxation at a free surface. For rough GaN values the output gives 92.2 eV/nm, or 1.478 × 10⁻⁸ J/m. A simple row model puts the omitted core energy at about 24 eV/nm. It sets the rows on a square lattice and takes the in-plane lattice constant of GaN, 0.32 nm, as their spacing, whereas the real rows along c form a honeycomb with neighbours 0.18 nm apart. Another arrangement of rows or another bond law can shift the value by 20 percent or more, so it is an estimate of scale and not a calculation of the real GaN core.

## Numerical verification

```python
# Result under test: a straight screw dislocation on the axis of an isotropic,
# linearly elastic tube held against twist stores, per unit length,
#     E/L = G b^2 ln(R/r0) / (4 pi),   core r < r0 excluded.
# G: shear modulus; b: Burgers vector length; r0, R: inner and outer radius.
# Further tests: release by twist, hexagonal symmetry, free-surface relaxation,
# and a lattice of atomic rows that supplies an estimate of the core energy.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy import sparse
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.sparse.linalg import spsolve


def line_energy(G, b, r0, R):
    return G * b**2 * np.log(R / r0) / (4 * np.pi)


# --- Equilibrium and free curved walls, by symbolic differentiation ---
x, y = sp.symbols("x y", positive=True)
uz = sp.atan(y / x) / (2 * sp.pi)
assert sp.simplify(sp.diff(uz, x, 2) + sp.diff(uz, y, 2)) == 0
assert sp.simplify(x * sp.diff(uz, x) + y * sp.diff(uz, y)) == 0

# --- Energy from finite differences of the displacement, G = b = 1 ---
r_in, r_out = 1.0, 8.0
nodes, weights = np.polynomial.legendre.leggauss(24)
radii = 0.5 * (r_out - r_in) * nodes + 0.5 * (r_out + r_in)
radial_weights = 0.5 * (r_out - r_in) * weights
angles = 2 * np.pi * (np.arange(16) + 0.3) / 16
energy_fd = 0.0
for radius, weight in zip(radii, radial_weights):
    point = radius * np.exp(1j * angles)
    step = 1e-4 * radius
    # The phase of a ratio avoids the branch cut of the polar angle.
    gx = np.angle((point + step) / (point - step)) / (4 * np.pi * step)
    gy = np.angle((point + 1j * step) / (point - 1j * step))
    gy = gy / (4 * np.pi * step)
    energy_fd += weight * 2 * np.pi * radius * np.mean(0.5 * (gx**2 + gy**2))
energy_formula = line_energy(1.0, 1.0, r_in, r_out)
assert abs(energy_fd / energy_formula - 1) < 1e-6

# --- Work done in slipping the two faces of a radial cut by b ---
cut_work = quad(lambda r: 0.5 / (2 * np.pi * r), r_in, r_out)[0]
assert abs(cut_work / energy_fd - 1) < 1e-6


# --- Release by uniform twist: numerical minimum against closed form ---
def twisted_energy(alpha):
    return quad(lambda r: np.pi * r * (1 / (2 * np.pi * r) + alpha * r)**2,
                r_in, r_out, epsabs=1e-13, epsrel=1e-12)[0]


twist = minimize_scalar(twisted_energy, bracket=(-0.02, 0.0))
alpha_formula = -1 / (np.pi * (r_out**2 + r_in**2))
twist_release = (r_out**2 - r_in**2) / (r_out**2 + r_in**2)
assert abs(twist.x / alpha_formula - 1) < 1e-4
assert abs(twist.fun - energy_formula + twist_release / (4 * np.pi)) < 1e-8

# --- Sixfold symmetry leaves one antiplane modulus and no coupling ---
rng = np.random.default_rng(4)
C = rng.normal(size=(3, 3, 3, 3))
C = C + C.transpose(1, 0, 2, 3)
C = C + C.transpose(0, 1, 3, 2)
C = C + C.transpose(2, 3, 0, 1)
C_hex = np.zeros_like(C)
for k in range(6):
    c, s = np.cos(k * np.pi / 3), np.sin(k * np.pi / 3)
    Q = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])
    C_hex += np.einsum("ai,bj,ck,dl,ijkl->abcd", Q, Q, Q, Q, C,
                       optimize=True) / 6
for phi in (0.2, 0.9, 2.3):
    e_theta = np.array([-np.sin(phi), np.cos(phi), 0])
    e_z = np.array([0, 0, 1.0])
    strain = 0.5 * (np.outer(e_theta, e_z) + np.outer(e_z, e_theta))
    stress = np.einsum("ijkl,kl->ij", C_hex, strain)
    assert np.allclose(stress, 2 * C_hex[1, 2, 1, 2] * strain, atol=1e-11)

# --- Free surface z = 0, solid at z > 0; displacement in units b/(2 pi) ---
r, z = sp.symbols("r z", positive=True)
v = r / (sp.sqrt(r**2 + z**2) + z)
torsion = sp.diff(v, r, 2) + sp.diff(v, r) / r - v / r**2 + sp.diff(v, z, 2)
torsion_fn = sp.lambdify((r, z), torsion, "numpy")
for pair in ((0.7, 0.4), (1.3, 2.1), (3.0, 0.2)):
    assert abs(torsion_fn(*pair)) < 1e-11
assert sp.simplify(sp.diff(v, z).subs(z, 0) + 1 / r) == 0
change = (1 / r + sp.diff(v, z))**2 - 1 / r**2 + (sp.diff(v, r) - v / r)**2
change_fn = sp.lambdify((r, z), r * change, "numpy")
surface_factors = []
for radius in (1.0, 2.5):
    value = quad(lambda depth: change_fn(radius, depth), 0, np.inf)[0]
    surface_factors.append(-value)
    assert abs(value + 4 / 3) < 1e-6
surface_factor = surface_factors[0]


# --- Square lattice of rows: only the slip jump is imposed ---
# Lengths are in row spacings, displacements in b, energies in G b^2.
def row_lattice(n):
    diff = sparse.diags([-np.ones(n - 1), np.ones(n - 1)], [0, 1],
                        shape=(n - 1, n))
    eye = sparse.identity(n)
    D = sparse.vstack([sparse.kron(eye, diff), sparse.kron(diff, eye)])
    D = D.tocsc()[:, 1:]  # One row is held to remove rigid translation.
    jump = np.zeros(2 * n * (n - 1))
    first_cut = n * (n - 1) + (n // 2 - 1) * n
    jump[first_cut + np.arange(n // 2, n)] = 1.0
    u = spsolve((D.T @ D).tocsc(), -D.T @ jump)
    site = np.arange(n) - (n - 1) / 2
    middle = np.arange(n - 1) - (n - 2) / 2
    bond_x = np.concatenate([np.tile(middle, n), np.tile(site, n - 1)])
    bond_y = np.concatenate([np.repeat(site, n - 1), np.repeat(middle, n)])
    return D, jump, u, bond_x, bond_y


box_energy = []
for n in (40, 80):
    D, jump, u, bond_x, bond_y = row_lattice(n)
    box_energy.append(0.5 * np.sum((D @ u + jump)**2))
doubling_lattice = 4 * np.pi * (box_energy[1] - box_energy[0])
assert abs(doubling_lattice / np.log(2) - 1) < 3e-3

n = 120
D, jump, u, bond_x, bond_y = row_lattice(n)
probe = n * (n - 1) + (n // 2 - 1) * n + n // 2 + 10
assert abs(bond_y[probe]) < 1e-12
probe_slip = (D @ u + jump)[probe]
probe_formula = 1 / (2 * np.pi * bond_x[probe])
assert abs(probe_slip / probe_formula - 1) < 0.01

# A sinusoidal force between rows replaces the linear one, to admit a core.
for iteration in range(40):
    slip = D @ u + jump
    force = D.T @ (np.sin(2 * np.pi * slip) / (2 * np.pi))
    if np.max(np.abs(force)) < 1e-11:
        break
    stiffness = D.T @ sparse.diags(np.cos(2 * np.pi * slip)) @ D
    u = u - spsolve(stiffness.tocsc(), force)
assert np.max(np.abs(force)) < 1e-11
bond_energy = (1 - np.cos(2 * np.pi * slip)) / (4 * np.pi**2)
bond_radius = np.hypot(bond_x, bond_y)
disc = {q: 4 * np.pi * np.sum(bond_energy[bond_radius < q])
        for q in (15.0, 30.0)}
# The tolerance covers the ragged edge of a disc cut from a lattice.
assert abs(disc[30.0] - disc[15.0] - np.log(2)) < 0.03
core_constant = disc[30.0] - np.log(30.0)

# --- Worked example: c-axis screw dislocation in a GaN film, rough inputs ---
G = 100e9
b = 0.52e-9
r0 = b
density = 1e8 * 1e4
R = 0.5 / np.sqrt(density)
thickness = 5e-6
row_spacing = 0.32e-9
T_growth = 1300.0
softening = 0.05
to_eV_nm = 1e-9 / const.e
prefactor = G * b**2 / (4 * np.pi)
log_ratio = np.log(R / r0)
energy = line_energy(G, b, r0, R)
core = prefactor * (core_constant + np.log(r0 / row_spacing))
surface_loss = prefactor * surface_factor * R / thickness
twist_loss = prefactor * (R**2 - r0**2) / (R**2 + r0**2)
kT = const.k * T_growth / const.e
energy_per_b = energy * b / const.e
inner_share = np.log(10) / log_ratio
outer_share = np.log(2) / log_ratio
assert R < 0.2 * thickness and core > 0

print("TESTS (G = b = 1, r0 = 1, R = 8 unless stated)")
print(f"energy from finite differences: {energy_fd:.6f} G b^2")
print(f"energy from formula: {energy_formula:.6f} G b^2")
print(f"work on the cut: {cut_work:.6f} G b^2")
print(f"twist at minimum, numerical: {twist.x:.6f} b/r0^2")
print(f"twist at minimum, formula: {alpha_formula:.6f} b/r0^2")
print(f"energy after twist: {twist.fun:.6f} G b^2")
print(f"lattice, 4 pi dE/(G b^2) on doubling: {doubling_lattice:.5f}")
print(f"ln 2: {np.log(2):.5f}")
print(f"lattice probe radius: {bond_x[probe]:.1f} row spacings")
print(f"lattice slip at probe: {probe_slip:.6f} b")
print(f"formula slip at probe: {probe_formula:.6f} b")
print(f"surface relaxation factor: {surface_factor:.6f}")
print(f"sinusoidal rows, disc 15 to 30: {disc[30.0]-disc[15.0]:.4f}")
print(f"sinusoidal rows, core constant: {core_constant:.3f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"shear modulus c44: {G/1e9:.0f} GPa")
print(f"Burgers vector and rise per turn: {b*1e9:.2f} nm")
print(f"inner cut-off r0: {r0*1e9:.2f} nm")
print(f"screw dislocation density: {density/1e4:.1e} cm^-2")
print(f"outer radius R: {R*1e9:.0f} nm")
print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"row spacing in core model: {row_spacing*1e9:.2f} nm")
print(f"growth temperature: {T_growth:.0f} K")
print("EXAMPLE RESULTS")
print(f"prefactor G b^2/(4 pi): {prefactor*to_eV_nm:.2f} eV/nm")
print(f"ln(R/r0): {log_ratio:.3f}")
print(f"elastic energy per length: {energy*to_eV_nm:.1f} eV/nm")
print(f"elastic energy per length: {energy:.3e} J/m")
print(f"shear strain at r0: {b/(2*np.pi*r0):.3f}")
print(f"shear stress at r0: {G*b/(2*np.pi*r0)/1e9:.1f} GPa")
print(f"shear strain at R: {b/(2*np.pi*R):.2e}")
print(f"share of energy from r0 to 10 r0: {100*inner_share:.1f} %")
print(f"share of energy from R/2 to R: {100*outer_share:.1f} %")
print(f"elastic energy per b of line: {energy_per_b:.1f} eV")
print(f"kT at growth: {kT:.3f} eV")
print(f"energy per b of line over kT: {energy_per_b/kT:.0f}")
print("NEGLECTED EFFECTS")
print(f"core energy, row model: {core*to_eV_nm:.1f} eV/nm")
print(f"core over elastic energy: {100*core/energy:.1f} %")
print(f"factor 2 in a cut-off: {prefactor*np.log(2)*to_eV_nm:.1f} eV/nm")
print(f"rough surface loss, one face: {surface_loss*to_eV_nm:.2f} eV/nm")
print(f"surface loss over elastic energy: {100*surface_loss/energy:.1f} %")
print(f"twist loss if sides free: {twist_loss*to_eV_nm:.1f} eV/nm")
print(f"twist loss over elastic energy: {100*twist_loss/energy:.1f} %")
print(f"assumed softening of G: {100*softening:.0f} %")
print(f"loss by softening: {softening*energy*to_eV_nm:.1f} eV/nm")
print("done: every assertion held")
```

Printed output:

```
TESTS (G = b = 1, r0 = 1, R = 8 unless stated)
energy from finite differences: 0.165477 G b^2
energy from formula: 0.165477 G b^2
work on the cut: 0.165477 G b^2
twist at minimum, numerical: -0.004897 b/r0^2
twist at minimum, formula: -0.004897 b/r0^2
energy after twist: 0.088348 G b^2
lattice, 4 pi dE/(G b^2) on doubling: 0.69334
ln 2: 0.69315
lattice probe radius: 10.5 row spacings
lattice slip at probe: 0.015197 b
formula slip at probe: 0.015158 b
surface relaxation factor: 1.333333
sinusoidal rows, disc 15 to 30: 0.6941
sinusoidal rows, core constant: 1.292
EXAMPLE INPUTS (rough typical values)
shear modulus c44: 100 GPa
Burgers vector and rise per turn: 0.52 nm
inner cut-off r0: 0.52 nm
screw dislocation density: 1.0e+08 cm^-2
outer radius R: 500 nm
film thickness: 5000 nm
row spacing in core model: 0.32 nm
growth temperature: 1300 K
EXAMPLE RESULTS
prefactor G b^2/(4 pi): 13.43 eV/nm
ln(R/r0): 6.869
elastic energy per length: 92.2 eV/nm
elastic energy per length: 1.478e-08 J/m
shear strain at r0: 0.159
shear stress at r0: 15.9 GPa
shear strain at R: 1.66e-04
share of energy from r0 to 10 r0: 33.5 %
share of energy from R/2 to R: 10.1 %
elastic energy per b of line: 48.0 eV
kT at growth: 0.112 eV
energy per b of line over kT: 428
NEGLECTED EFFECTS
core energy, row model: 23.9 eV/nm
core over elastic energy: 25.9 %
factor 2 in a cut-off: 9.3 eV/nm
rough surface loss, one face: 1.79 eV/nm
surface loss over elastic energy: 1.9 %
twist loss if sides free: 13.4 eV/nm
twist loss over elastic energy: 14.6 %
assumed softening of G: 5 %
loss by softening: 4.6 eV/nm
done: every assertion held
```
